# Why ultrathin transparent films shift Delta linearly but psi and reflectance quadratically: test program

```python
"""
Result under test: a thin transparent film on a transparent substrate shifts
the ellipsometric phase Delta linearly in thickness d (away from Brewster
incidence), while psi, Rp and Rs shift only as d^2.  At Brewster psi is linear.
rho = rp/rs = tan(psi) exp(i Delta); time factor exp(+i w t), index n - i kappa.
Permittivities: e0 ambient, e1 film, e2 substrate. Lengths in nm.
The reference side integrates Maxwell's equations through the layers with a
matrix exponential; the other side uses the derived closed formulas.
In the solver, wave numbers are in units of k = 2 pi / wavelength.
"""
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.constants import h, c, e as charge

WAVELENGTH = 632.8
K_VAC = 2 * np.pi / WAVELENGTH


def wave_number(eps, kx2):
    return np.sqrt(complex(eps - kx2))


def admittance(eps, kx2, pol):
    q = wave_number(eps, kx2)
    return q if pol == "s" else q / eps


def solve(angle, layers, e2, pol, e0=1.0):
    """Reflection and transmission; layers = [(eps_inplane, eps_normal, d)]."""
    kx2 = e0 * np.sin(np.radians(angle)) ** 2
    y0, y2 = admittance(e0, kx2, pol), admittance(e2, kx2, pol)
    state = np.array([1.0, y2], complex)
    for eps_x, eps_z, d in reversed(layers):
        if pol == "s":
            a, b = 1.0, eps_x - kx2
        else:
            a, b = eps_x, 1.0 - kx2 / eps_z
        system = -1j * np.array([[0, a], [b, 0]], complex)
        state = expm(-system * K_VAC * d) @ state
    u, v = state
    return (y0 * u - v) / (y0 * u + v), 2 * y0 / (y0 * u + v)


def film(n, d):
    return [(n**2, n**2, d)]


def shifts(angle, layers, e2, e0=1.0):
    """Changes of Delta, psi (radians), Rp, Rs against the bare substrate."""
    rp, rs = [solve(angle, layers, e2, p, e0)[0] for p in "ps"]
    bp, bs = [solve(angle, [], e2, p, e0)[0] for p in "ps"]
    return np.array([np.angle((rp / rs) / (bp / bs)),
                     np.arctan(abs(rp / rs)) - np.arctan(abs(bp / bs)),
                     abs(rp)**2 - abs(bp)**2, abs(rs)**2 - abs(bs)**2])


def strength(e0, e1, e2):
    return (e2 - e1) * (e1 - e0) / (e1 * (e2 - e0))


def delta_slope(angle, e0, e1, e2):
    th = np.radians(angle)
    amp = (4 * np.pi * np.sqrt(e0) * np.cos(th) * np.sin(th)**2
           / WAVELENGTH * strength(e0, e1, e2))
    return -amp / (np.cos(th)**2 - e0 / e2 * np.sin(th)**2)


def reflectance_terms(angle, e0, e1, e2, pol):
    """Bare reflectance, contrast factor G and film wave number."""
    kx2 = e0 * np.sin(np.radians(angle))**2
    y0, y1, y2 = [admittance(x, kx2, pol).real for x in (e0, e1, e2)]
    bare = ((y0 - y2) / (y0 + y2))**2
    g = (y1**2 - y0**2) * (y1**2 - y2**2) / (y1**2 * (y0 + y2)**2)
    return bare, g, wave_number(e1, kx2).real * K_VAC


def quadratic_shifts(angle, d, e0, e1, e2):
    """Leading changes of psi, Rp, Rs from the closed formulas."""
    bare, change = [], []
    for pol in "ps":
        r0, g, q1 = reflectance_terms(angle, e0, e1, e2, pol)
        bare.append(r0)
        change.append((1 - r0) * g * (q1 * d)**2)
    psi0 = np.arctan(np.sqrt(bare[0] / bare[1]))
    dpsi = np.sin(2 * psi0) / 4 * (change[0] / bare[0] - change[1] / bare[1])
    return np.array([dpsi, change[0], change[1]])


# ---- tests on several transparent systems: n0, n1, n2, angle ----
cases = [(1.0, 1.65, 1.457, 65.0), (1.0, 1.38, 1.90, 40.0),
         (1.33, 2.10, 1.50, 70.0), (1.50, 2.10, 1.33, 30.0)]
for n0, n1, n2, ang in cases:
    e0, e1, e2 = n0**2, n1**2, n2**2
    kx2 = e0 * np.sin(np.radians(ang))**2
    small = shifts(ang, film(n1, 0.1), e2, e0)
    double = shifts(ang, film(n1, 0.2), e2, e0)
    orders = np.log2(double / small)
    assert np.allclose(orders, [1, 2, 2, 2], atol=0.01), orders
    # slope from a very thin film, so that the cubic term is negligible
    thin = 0.01
    slope_seen = shifts(ang, film(n1, thin), e2, e0)[0] / thin
    assert np.isclose(slope_seen, delta_slope(ang, e0, e1, e2), rtol=1e-4)
    assert np.allclose(small[1:], quadratic_shifts(ang, 0.1, e0, e1, e2),
                       rtol=2e-3, atol=0)
    for pol in "ps":
        y0, y1, y2 = [admittance(x, kx2, pol) for x in (e0, e1, e2)]
        r, t = solve(ang, film(n1, 150.0), e2, pol, e0)
        # energy balance, closed amplitude and closed reflectance, thick film
        assert abs(abs(r)**2 + (y2 / y0).real * abs(t)**2 - 1) < 1e-11
        r0, g, q1 = reflectance_terms(ang, e0, e1, e2, pol)
        co, si = np.cos(q1 * 150.0), np.sin(q1 * 150.0)
        closed = (((y0 - y2) * co + 1j * (y0 * y2 / y1 - y1) * si)
                  / ((y0 + y2) * co + 1j * (y0 * y2 / y1 + y1) * si))
        assert abs(r - closed) < 1e-11
        assert abs(1 - abs(r)**2 - (1 - r0) / (1 + g * si**2)) < 1e-11
        # reversing all thicknesses conjugates r, also for a layered film
        stack = film(n1, 80.0) + film(1.7, 45.0)
        back = [(x, z, -d) for x, z, d in stack]
        assert abs(solve(ang, back, e2, pol, e0)[0]
                   - np.conj(solve(ang, stack, e2, pol, e0)[0])) < 1e-11
        # radiating dipole sheet, with different in-plane and normal response
        ex, ez, step = e1, 1.1 * e1, 0.01
        q0 = wave_number(e0, kx2)
        moved = [solve(ang, [(ex, ez, d)], e2, pol, e0)[0]
                 * np.exp(2j * q0 * K_VAC * d) for d in (step, -step)]
        numeric = (moved[0] - moved[1]) / (2 * step * K_VAC)
        rb = solve(ang, [], e2, pol, e0)[0]
        if pol == "s":
            sheet = -1j * (ex - e0) * (1 + rb)**2 / (2 * q0)
        else:
            sheet = -1j / (2 * y0) * (kx2 * (1 / e0 - 1 / ez) * (1 + rb)**2
                                      - (ex - e0) * y0**2 * (1 - rb)**2)
        assert abs(numeric - sheet) < 1e-6
    # bare ratio and the factorised denominator
    th = np.radians(ang)
    th2 = np.arcsin(n0 * np.sin(th) / n2)
    bare_ratio = (solve(ang, [], e2, "p", e0)[0]
                  / solve(ang, [], e2, "s", e0)[0])
    assert abs(bare_ratio + np.cos(th + th2) / np.cos(th - th2)) < 1e-12
    assert abs(np.cos(th)**2 - e0 / e2 * np.sin(th)**2
               - np.cos(th + th2) * np.cos(th - th2)) < 1e-12

# absorption in film or in substrate must break the rule
for n1, n2 in [(1.65 - 0.1j, 1.457), (1.65, 3.0 - 2.0j)]:
    one = shifts(65.0, film(n1, 0.01), n2**2)
    two = shifts(65.0, film(n1, 0.02), n2**2)
    assert np.allclose(np.log2(two / one), 1, atol=0.05)

# ---- worked example ----
n1, n2, angle, d = 1.65, 1.457, 65.0, 2.0
e1, e2 = n1**2, n2**2
brewster = np.degrees(np.arctan(n2))


def rho_of(ang, layers):
    return solve(ang, layers, e2, "p")[0] / solve(ang, layers, e2, "s")[0]


# no linear Delta signal for matched film or at normal incidence
assert abs(shifts(angle, film(n2, d), e2)[0]) < 1e-12
assert abs(shifts(0.0, film(n1, d), e2)[0]) < 1e-12
# Brewster incidence: psi linear, Rp and Rs quadratic, rho imaginary
at_b = [shifts(brewster, film(n1, x), e2) for x in (0.1, 0.2)]
assert np.allclose(np.log2(at_b[1][1:] / at_b[0][1:]), [1, 2, 2], atol=0.01)
rho_slope = np.pi * np.sqrt(1 + e2) / WAVELENGTH * strength(1.0, e1, e2)
assert abs(rho_of(brewster, film(n1, 0.1)) / (1j * rho_slope * 0.1) - 1) < 0.01

deg = np.degrees
print(f"wavelength {WAVELENGTH} nm, photon energy "
      f"{h * c / (WAVELENGTH * 1e-9 * charge):.4f} eV")
print(f"index: film {n1}, substrate {n2}; angle {angle} deg; film {d} nm")
print(f"Brewster angle of bare substrate {brewster:.3f} deg")
for pol in "ps":
    rb, rf = solve(angle, [], e2, pol)[0], solve(angle, film(n1, d), e2, pol)[0]
    ratio = rf / rb
    print(f"r{pol} bare {rb.real:+.5f}, R{pol} bare {abs(rb)**2:.5f}; "
          f"r film/bare {ratio.real:.6f} {ratio.imag:+.6f} i")
    g = reflectance_terms(angle, 1.0, e1, e2, pol)[1]
    print(f"  contrast factor G for {pol}: {g:+.5f}")
q1 = reflectance_terms(angle, 1.0, e1, e2, "s")[2]
print(f"film phase beta {q1 * d:.5f} rad")
rho0 = rho_of(angle, [])
print(f"bare psi {deg(np.arctan(abs(rho0))):.4f} deg, "
      f"bare Delta {abs(deg(np.angle(rho0))):.4f} deg")
slope = delta_slope(angle, 1.0, e1, e2)
print(f"formula: Delta slope {deg(slope):+.4f} deg/nm, "
      f"at {d} nm {deg(slope * d):+.4f} deg")
quad = quadratic_shifts(angle, d, 1.0, e1, e2)
print(f"formula at {d} nm: dpsi {deg(quad[0]):+.5f} deg, "
      f"dRp {quad[1]:+.3e}, dRs {quad[2]:+.3e}")
print("full solution against thickness:")
for x in (1.0, 2.0, 4.0):
    s = shifts(angle, film(n1, x), e2)
    print(f"  {x} nm: dDelta {deg(s[0]):+.4f} deg, dpsi {deg(s[1]):+.5f} deg, "
          f"dRp {s[2]:+.3e}, dRs {s[3]:+.3e}")
print(f"full solution against angle, {d} nm:")
for ang in (30.0, 45.0, 52.0, 60.0, 75.0):
    s = shifts(ang, film(n1, d), e2)
    print(f"  {ang} deg: dDelta {deg(s[0]):+.4f} deg, dpsi {deg(s[1]):+.5f} deg")
rb = rho_of(brewster, film(n1, d))
print(f"at Brewster, {d} nm: psi {deg(np.arctan(abs(rb))):.4f} deg, "
      f"Delta {deg(np.angle(rb)):.3f} deg")
print(f"  formula psi at Brewster {deg(np.arctan(abs(rho_slope * d))):.4f} deg")
edge = brentq(lambda a: abs(deg(np.angle(rho_of(a, film(n1, d))))) - 45,
              brewster, brewster + 3)
print(f"Delta shift is 45 deg at {edge - brewster:.3f} deg above Brewster")
for index, name in ((0, "Delta"), (1, "psi")):
    need = brentq(lambda x: abs(deg(shifts(angle, film(n1, x), e2)[index]))
                  - 0.01, 1e-4, 20)
    print(f"thickness for a 0.01 deg change of {name}: {need:.4f} nm")
n_alt = 1.75
d_alt = d * strength(1.0, e1, e2) / strength(1.0, n_alt**2, e2)
ideal = shifts(angle, film(n1, d), e2)
alt = shifts(angle, film(n_alt, d_alt), e2)
assert abs(alt[0] / ideal[0] - 1) < 0.01
print(f"same linear signal: index {n_alt}, {d_alt:.4f} nm, "
      f"dDelta {deg(alt[0]):+.4f} deg")

# ---- effects left out of the model, for the example's numbers ----
print("neglected effects, extra change of Delta and psi (deg):")
total = e1 + 1.0
e_rough = (total + np.sqrt(total**2 + 32 * e1)) / 8   # half film, half air
assert abs((e1 - e_rough) / (e1 + 2 * e_rough)
           + (1 - e_rough) / (1 + 2 * e_rough)) < 1e-12
variants = [("film kappa 0.001", film(n1 - 0.001j, d)),
            ("film index +0.05", film(n1 + 0.05, d)),
            ("normal film index +0.05", [(e1, (n1 + 0.05)**2, d)]),
            ("0.5 nm roughness on top", [(e_rough, e_rough, 0.5)] + film(n1, d)),
            ("20 nm polish layer, index +0.01",
             film(n1, d) + film(n2 + 0.01, 20.0))]
for name, layers in variants:
    extra = deg(shifts(angle, layers, e2)[:2] - ideal[:2])
    print(f"  {name}: {extra[0]:+.5f}, {extra[1]:+.5f}")
tilt = 0.01
tilt_delta = deg(shifts(angle + tilt, film(n1, d), e2)[0] - ideal[0])
tilt_psi = deg(np.arctan(abs(rho_of(angle + tilt, film(n1, d))))
               - np.arctan(abs(rho_of(angle, film(n1, d)))))
print(f"  angle error {tilt} deg: {tilt_delta:+.5f}, {tilt_psi:+.5f}")


def with_back_side(layers):
    """Delta and psi when the first back-side beam is added incoherently."""
    kx2 = np.sin(np.radians(angle))**2
    beams = {}
    for pol in "ps":
        r, t = solve(angle, layers, e2, pol)
        flux = admittance(e2, kx2, pol) / admittance(1.0, kx2, pol)
        beams[pol] = np.array([r, -t**2 * flux * solve(angle, [], e2, pol)[0]])
    power = {p: np.sum(abs(beams[p])**2) for p in "ps"}
    cross = np.sum(beams["p"] * np.conj(beams["s"]))
    fraction = [abs(beams[p][1] / beams[p][0])**2 for p in "ps"]
    return (np.angle(cross), np.arctan(np.sqrt(power["p"] / power["s"])),
            fraction)


back_film, back_bare = with_back_side(film(n1, d)), with_back_side([])
rho_film = rho_of(angle, film(n1, d))
print(f"  back-side beam: {deg(back_film[0] - np.angle(rho_film)):+.5f}, "
      f"{deg(back_film[1] - np.arctan(abs(rho_film))):+.5f}")
print(f"back/front beam power, bare plate: p {back_bare[2][0]:.4f}, "
      f"s {back_bare[2][1]:.4f}")
print("tests ok")
```

Printed output:

```
wavelength 632.8 nm, photon energy 1.9593 eV
index: film 1.65, substrate 1.457; angle 65.0 deg; film 2.0 nm
Brewster angle of bare substrate 55.537 deg
rp bare -0.11956, Rp bare 0.01429; r film/bare 0.999635 -0.013391 i
  contrast factor G for p: -0.01064
rs bare -0.45937, Rs bare 0.21102; r film/bare 1.000271 +0.008958 i
  contrast factor G for s: +0.22228
film phase beta 0.02738 rad
bare psi 14.5886 deg, bare Delta 0.0000 deg
formula: Delta slope -0.6406 deg/nm, at 2.0 nm -1.2812 deg
formula at 2.0 nm: dpsi -0.00819 deg, dRp -7.866e-06, dRs +1.315e-04
full solution against thickness:
  1.0 nm: dDelta -0.6405 deg, dpsi -0.00205 deg, dRp -1.966e-06, dRs +3.287e-05
  2.0 nm: dDelta -1.2806 deg, dpsi -0.00819 deg, dRp -7.864e-06, dRs +1.314e-04
  4.0 nm: dDelta -2.5574 deg, dpsi -0.03269 deg, dRp -3.143e-05, dRs +5.250e-04
full solution against angle, 2.0 nm:
  30.0 deg: dDelta +0.2627 deg, dpsi +0.00604 deg
  45.0 deg: dDelta +1.0253 deg, dpsi +0.01432 deg
  52.0 deg: dDelta +3.3799 deg, dpsi +0.02320 deg
  60.0 deg: dDelta -2.7908 deg, dpsi -0.00495 deg
  75.0 deg: dDelta -0.4981 deg, dpsi -0.00623 deg
at Brewster, 2.0 nm: psi 0.3395 deg, Delta -92.318 deg
  formula psi at Brewster 0.3397 deg
Delta shift is 45 deg at 0.224 deg above Brewster
thickness for a 0.01 deg change of Delta: 0.0156 nm
thickness for a 0.01 deg change of psi: 2.2104 nm
same linear signal: index 1.75, 1.1990 nm, dDelta -1.2810 deg
neglected effects, extra change of Delta and psi (deg):
  film kappa 0.001: +0.00023, -0.00194
  film index +0.05: -0.41276, -0.00280
  normal film index +0.05: +0.15263, +0.00051
  0.5 nm roughness on top: +0.14235, -0.00271
  20 nm polish layer, index +0.01: -0.50286, -0.03570
  angle error 0.01 deg: +0.00148, +0.01472
  back-side beam: +0.71228, +1.42415
back/front beam power, bare plate: p 0.9716, s 0.6225
tests ok
```
